# Locating Fermi-level pinning at a semiconductor/electrolyte contact by bracketed charge balance: a numerical check

```python
"""Onset of Fermi-level pinning at an n-type semiconductor/electrolyte contact.

Result under test: with phi = surface minus bulk potential and W = bias taken
negative of the trap-free flat-band potential, charge balance reads
    W = phi - (Q_sc + Q_ss)/C_H,
it has one root, between 0 and W - g(0), where g is the right-hand side, and
the semiconductor takes half of a small bias step where C_sc + C_ss = C_H.
Q_sc, C_sc: space charge and its capacitance; Q_ss, C_ss: surface level;
C_H: Helmholtz capacitance. Internal units are SI; potentials are in volts.
"""
import math
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m0 = const.hbar, const.m_e
MICRO = 1e-2      # 1 uF/cm2 in F/m2, and 1 uC/cm2 in C/m2
PER_CM3 = 1e6     # 1/cm3 in 1/m3
PER_CM2 = 1e4     # 1/cm2 in 1/m2


def bisect(func, left, right, tol=1e-12):
    """Return a bracketed root and the number of halvings."""
    f_left = func(left)
    if f_left == 0:
        return left, 0
    assert f_left * func(right) <= 0, "no sign change in bracket"
    steps = 0
    while abs(right - left) > tol:
        middle = 0.5 * (left + right)
        f_middle = func(middle)
        if f_left * f_middle > 0:
            left, f_left = middle, f_middle
        else:
            right = middle
        steps += 1
    return 0.5 * (left + right), steps


@dataclass(frozen=True)
class Interface:
    donors: float = 1e18 * PER_CM3
    eps_r: float = 100.0
    c_helm: float = 20 * MICRO
    temperature: float = 298.15
    mass: float = 10.0            # density-of-states mass / m0
    traps: float = 0.0            # surface levels per area
    trap_depth: float = 0.6       # eV below the conduction-band edge

    @property
    def vt(self):
        return kB * self.temperature / q

    @property
    def eps(self):
        return self.eps_r * eps0

    @property
    def debye(self):
        return math.sqrt(self.eps * self.vt / (q * self.donors))

    @property
    def c_flat(self):
        return self.eps / self.debye

    @property
    def band_density(self):
        kt = kB * self.temperature
        return 2 * (self.mass * m0 * kt / (2 * math.pi * hbar**2))**1.5

    @property
    def zeta(self):
        """Bulk conduction-band edge above the Fermi level, eV."""
        return self.vt * math.log(self.band_density / self.donors)

    @staticmethod
    def shape(v):
        """2(exp(v)-1-v)/v^2, with its series near v = 0."""
        if abs(v) < 1e-3:
            return 1 + v / 3 + v * v / 12
        return 2 * (math.expm1(v) - v) / v**2

    def space_charge(self, phi):
        v = phi / self.vt
        return -self.c_flat * self.vt * v * math.sqrt(self.shape(v))

    def space_capacitance(self, phi):
        v = phi / self.vt
        slope = 1.0 if v == 0 else math.expm1(v) / v
        return self.c_flat * slope / math.sqrt(self.shape(v))

    def filling(self, phi):
        x = (self.zeta - self.trap_depth - phi) / self.vt
        return 1 / (1 + math.exp(x))

    def trap_charge(self, phi):
        return -q * self.traps * self.filling(phi)

    def capacitance(self, phi):
        f = self.filling(phi)
        return (self.space_capacitance(phi)
                + q * self.traps * f * (1 - f) / self.vt)

    def bias(self, phi):
        charge = self.space_charge(phi) + self.trap_charge(phi)
        return phi - charge / self.c_helm

    def solve(self, bias):
        far_end = bias - self.bias(0.0)
        return bisect(lambda p: self.bias(p) - bias, 0.0, far_end)

    def share(self, phi):
        return self.c_helm / (self.c_helm + self.capacitance(phi))

    def onsets(self):
        """All half-share crossings seen on a 1 mV scan, then bisected."""
        def excess(p):
            return self.capacitance(p) - self.c_helm
        grid = np.linspace(-1.0, 0.5, 1501)
        values = [excess(p) for p in grid]
        return [bisect(excess, grid[i], grid[i + 1])[0]
                for i in range(len(grid) - 1)
                if values[i] * values[i + 1] < 0]


def poisson_solution(face, bias):
    """Solve the Poisson problem directly; return phi and integrated charge."""
    unit = face.c_flat * face.vt
    x = 25 * np.linspace(0, 1, 300)**2
    start = face.solve(bias)[0] / face.vt    # starting guess only
    if start < -2:
        guess = start * np.maximum(0, 1 - x / math.sqrt(-2 * start))**2
    else:
        guess = start * np.exp(-x)

    def equation(_, y):
        return np.vstack((y[1], np.expm1(y[0])))

    def boundary(surface, deep):
        trapped = face.trap_charge(surface[0] * face.vt) / unit
        helmholtz = face.c_helm / face.c_flat * (surface[0] - bias / face.vt)
        return np.array([surface[1] + trapped - helmholtz, deep[0]])

    result = solve_bvp(equation, boundary, x,
                       np.vstack((guess, np.gradient(guess, x))),
                       tol=1e-7, max_nodes=30000)
    assert result.success, result.message
    fine = 25 * np.linspace(0, 1, 8001)**2
    profile = result.sol(fine)[0]
    charge = -unit * simpson(np.expm1(profile), x=fine)
    return profile[0] * face.vt, charge


bare = Interface()
trapped = replace(bare, traps=5e13 * PER_CM2)
heavy = replace(bare, donors=1e19 * PER_CM3)
bare_on = bare.onsets()
trap_on = trapped.onsets()
heavy_on = heavy.onsets()
assert len(bare_on) == 1 and bare_on[0] > 0
assert len(trap_on) == 3 and trap_on[1] < 0 < trap_on[2]
assert len(heavy_on) == 1 and heavy_on[0] < 0 and heavy.c_flat > heavy.c_helm

# Direct Poisson solutions check root, charge, and half share at every onset.
worst_phi = worst_share = 0.0
for face, points in ((bare, bare_on), (trapped, trap_on), (heavy, heavy_on)):
    for phi in points:
        bias = face.bias(phi)
        direct, charge = poisson_solution(face, bias)
        worst_phi = max(worst_phi, abs(direct - phi))
        assert abs(charge / face.space_charge(phi) - 1) < 1e-4
        delta = 1e-3
        above = poisson_solution(face, bias + delta)[0]
        below = poisson_solution(face, bias - delta)[0]
        slope = (above - below) / (2 * delta)
        worst_share = max(worst_share, abs(slope - 0.5))
        if face is bare:
            v = phi / face.vt
            drop = 2 * face.vt * (1 - v / math.expm1(v))
            assert abs((bias - direct) - drop) < 1e-5
assert worst_phi < 1e-5
assert worst_share < 1e-3

# The guaranteed bracket must work for widely varied interfaces.
rng = np.random.default_rng(4)
for _ in range(200):
    face = Interface(donors=10**rng.uniform(14, 19) * PER_CM3,
                     eps_r=rng.uniform(8, 170),
                     c_helm=rng.uniform(5, 40) * MICRO,
                     traps=10**rng.uniform(10, 14.5) * PER_CM2,
                     trap_depth=rng.uniform(0.1, 1.2))
    bias = rng.uniform(-1, 1)
    assert abs(face.bias(face.solve(bias)[0]) - bias) < 1e-9

# Light-doping limit of the surface electron density at onset.
n_limit = 2 * bare.vt * bare.c_helm**2 / (q * bare.eps)
light = replace(bare, donors=1e13 * PER_CM3)
n_light = light.donors * math.exp(light.onsets()[0] / light.vt)
assert abs(n_light / n_limit - 1) < 1e-3

# Trap threshold, tested by slopes of numerically solved bias curves.
phi_half = bare.zeta - bare.trap_depth
simple_threshold = 4 * bare.vt * bare.c_helm / q
threshold = 4 * bare.vt * (bare.c_helm - bare.space_capacitance(phi_half)) / q


def least_slope(density):
    face = replace(bare, traps=density)
    biases = face.bias(phi_half) + np.linspace(-0.05, 0.05, 201)
    bending = [face.solve(w)[0] for w in biases]
    return np.gradient(bending, biases)[1:-1].min()


assert abs(least_slope(threshold) - 0.5) < 2e-3
assert least_slope(0.9 * threshold) > 0.51
assert least_slope(1.1 * threshold) < 0.49

# Fermi-Dirac statistics at the trap-free onset (series valid below the edge).


def fermi_integral(order, eta):
    k = np.arange(1, 81)
    return float(np.sum((-1.0)**(k + 1) * np.exp(k * eta) / k**(order + 1)))


nc = bare.band_density
eta_bulk = bisect(lambda e: nc * fermi_integral(0.5, e) - bare.donors,
                  -12, -1)[0]


def fermi_capacitance(phi):
    eta = eta_bulk + phi / bare.vt
    pressure = nc * (fermi_integral(1.5, eta) - fermi_integral(1.5, eta_bulk))
    field = math.sqrt(2 * q * bare.vt / bare.eps
                      * (pressure - bare.donors * phi / bare.vt))
    return q * (nc * fermi_integral(0.5, eta) - bare.donors) / field


phi_on = bare_on[0]
phi_fermi = bisect(lambda p: fermi_capacitance(p) - bare.c_helm, 0.01, 0.15)[0]

# Quantum exclusion at a hard wall; thickness tested on levels in a box.
kt = kB * bare.temperature
dead = math.sqrt(math.pi) / 2 * hbar / math.sqrt(2 * bare.mass * m0 * kt)
box = 50 * dead
levels = np.arange(1, 2000)
level_sum = np.exp(-(hbar * math.pi * levels / box)**2
                   / (2 * bare.mass * m0 * kt)).sum()
wavelength = hbar * math.sqrt(2 * math.pi / (bare.mass * m0 * kt))
assert abs(level_sum * wavelength / (box - 2 * dead) - 1) < 1e-8
c_dead = bare.eps / dead
needed = 1 / (1 / bare.c_helm - 1 / c_dead)
phi_inner = replace(bare, c_helm=needed).onsets()[0]
phi_quantum = phi_inner - bare.space_charge(phi_inner) / c_dead

# Diffuse layer of a 1 mol/L 1:1 electrolyte, water permittivity about 78.
ions = 1000 * const.N_A
c_diffuse = math.sqrt(2 * 78 * eps0 * q * ions / bare.vt)
c_solution = 1 / (1 / bare.c_helm + 1 / c_diffuse)
phi_diffuse = replace(bare, c_helm=c_solution).onsets()[0]

# Gaussian spread of the surface level, 0.1 eV standard deviation.
sigma = 0.1
energy = np.linspace(-0.8, 0.8, 8001)
weight = np.exp(-energy**2 / (2 * sigma**2)) / (sigma * math.sqrt(2 * math.pi))
occupied = 1 / (1 + np.exp(energy / bare.vt))
c_broad = q * trapped.traps / bare.vt * simpson(
    weight * occupied * (1 - occupied), x=energy)
c_sharp = q * trapped.traps / (4 * bare.vt)

print(f"Inputs: T {bare.temperature} K, eps_r {bare.eps_r:.0f}, "
      f"mass {bare.mass:.0f} m0, C_H {bare.c_helm/MICRO:.0f} uF/cm2")
print(f"Donors {bare.donors/PER_CM3:.1e} /cm3; traps "
      f"{trapped.traps/PER_CM2:.1e} /cm2 at {bare.trap_depth} eV below Ec")
print(f"kT/q {bare.vt:.5f} V; Debye length {bare.debye*1e9:.2f} nm; "
      f"flat-band C_sc {bare.c_flat/MICRO:.3f} uF/cm2")
print(f"Nc {nc/PER_CM3:.3e} /cm3; bulk Ec-EF {bare.zeta:.4f} eV")
for name, face, biases in (
        ("no traps", bare, (-0.6, -0.3, 0.0, 0.1, 0.2, 0.3)),
        ("traps", trapped, (-0.8, -0.6, -0.4, -0.2, 0.0, 0.2, 0.4, 0.6))):
    for w in biases:
        p = face.solve(w)[0]
        print(f"{name}: W {w:+.1f} V, phi {p:+.4f} V, "
              f"share {face.share(p):.3f}, surface Ec-EF {face.zeta-p:.4f} eV")
w_demo = 0.2
root, halvings = bare.solve(w_demo)
print(f"Bisection, no traps, W {w_demo} V: bracket 0 to "
      f"{w_demo-bare.bias(0):.3f} V, {halvings} halvings, root {root:.6f} V")
w_demo = -0.2
root, halvings = trapped.solve(w_demo)
print(f"Bisection, traps, W {w_demo} V: g(0) {trapped.bias(0):.4f} V, far end "
      f"{w_demo-trapped.bias(0):.4f} V, {halvings} halvings, root {root:.6f} V")
w_on = bare.bias(phi_on)
print(f"Trap-free onset: phi {phi_on:.5f} V, W {w_on:.5f} V, "
      f"Helmholtz drop {w_on-phi_on:.5f} V")
print(f"At that onset: v {phi_on/bare.vt:.4f}, charge "
      f"{bare.space_charge(phi_on)/MICRO:.4f} uC/cm2, field "
      f"{abs(bare.space_charge(phi_on))/bare.eps/1e8:.4f} MV/cm")
print(f"At that onset: surface Ec-EF {bare.zeta-phi_on:.4f} eV")
for p in trap_on:
    print(f"Trap case crossing: phi {p:+.5f} V, W {trapped.bias(p):+.5f} V, "
          f"filling {trapped.filling(p):.4f}")
print(f"Gap pinning range: W {trapped.bias(trap_on[1])-trapped.bias(trap_on[0]):.4f}"
      f" V, phi {trap_on[1]-trap_on[0]:.4f} V; full-filling shift "
      f"{q*trapped.traps/trapped.c_helm:.4f} V")
print(f"Half filling at phi {phi_half:.4f} V, C_sc there "
      f"{bare.space_capacitance(phi_half)/MICRO:.3f} uF/cm2")
print(f"Trap threshold: {threshold/PER_CM2:.3e} /cm2; "
      f"ignoring C_sc {simple_threshold/PER_CM2:.3e} /cm2")
for donors in (1e16, 1e17, 1e18, 1e19):
    face = replace(bare, donors=donors * PER_CM3)
    p = face.onsets()[0]
    print(f"Donors {donors:.0e} /cm3: onset phi {p:+.4f} V, surface n "
          f"{face.donors*math.exp(p/face.vt)/PER_CM3:.3e} /cm3, "
          f"flat-band C {face.c_flat/MICRO:.2f} uF/cm2")
print(f"Light-doping limit of surface n at onset {n_limit/PER_CM3:.3e} /cm3")
print(f"Poisson check: largest phi error {worst_phi:.1e} V, "
      f"largest share error {worst_share:.1e}")
print(f"Neglected, Fermi-Dirac: onset shift {(phi_fermi-phi_on)*1e3:+.2f} mV")
print(f"Neglected, quantum dead layer {dead*1e9:.3f} nm: onset shift "
      f"{(phi_quantum-phi_on)*1e3:+.2f} mV")
print(f"Neglected, diffuse layer at 1 mol/L, {c_diffuse/MICRO:.0f} uF/cm2: "
      f"onset shift {(phi_diffuse-phi_on)*1e3:+.2f} mV")
for eps_r in (86, 170):
    p = replace(bare, eps_r=eps_r).onsets()[0]
    print(f"Anisotropy, eps_r {eps_r}: onset shift {(p-phi_on)*1e3:+.2f} mV")
for mass in (5, 20):
    change = replace(bare, mass=mass).zeta - bare.zeta
    print(f"Mass {mass} m0: change of Ec-EF at onset {change*1e3:+.1f} meV")
hot = replace(bare, temperature=350.0)
print(f"At {hot.temperature:.0f} K: onset shift "
      f"{(hot.onsets()[0]-phi_on)*1e3:+.2f} mV")
print(f"Peak C_ss: sharp level {c_sharp/MICRO:.1f} uF/cm2, "
      f"{sigma} eV Gaussian spread {c_broad/MICRO:.1f} uF/cm2")
print("all good")
```

It prints:

```
Inputs: T 298.15 K, eps_r 100, mass 10 m0, C_H 20 uF/cm2
Donors 1.0e+18 /cm3; traps 5.0e+13 /cm2 at 0.6 eV below Ec
kT/q 0.02569 V; Debye length 11.92 nm; flat-band C_sc 7.431 uF/cm2
Nc 7.862e+20 /cm3; bulk Ec-EF 0.1713 eV
no traps: W -0.6 V, phi -0.5396 V, share 0.945, surface Ec-EF 0.7109 eV
no traps: W -0.3 V, phi -0.2593 V, share 0.920, surface Ec-EF 0.4306 eV
no traps: W +0.0 V, phi +0.0000 V, share 0.729, surface Ec-EF 0.1713 eV
no traps: W +0.1 V, phi +0.0622 V, share 0.510, surface Ec-EF 0.1091 eV
no traps: W +0.2 V, phi +0.1035 V, share 0.330, surface Ec-EF 0.0678 eV
no traps: W +0.3 V, phi +0.1309 V, share 0.227, surface Ec-EF 0.0404 eV
traps: W -0.8 V, phi -0.7294 V, share 0.952, surface Ec-EF 0.9007 eV
traps: W -0.6 V, phi -0.5439 V, share 0.812, surface Ec-EF 0.7152 eV
traps: W -0.4 V, phi -0.4540 V, share 0.241, surface Ec-EF 0.6253 eV
traps: W -0.2 V, phi -0.4117 V, share 0.219, surface Ec-EF 0.5830 eV
traps: W +0.0 V, phi -0.3407 V, share 0.645, surface Ec-EF 0.5120 eV
traps: W +0.2 V, phi -0.1687 V, share 0.899, surface Ec-EF 0.3400 eV
traps: W +0.4 V, phi -0.0004 V, share 0.730, surface Ec-EF 0.1717 eV
traps: W +0.6 V, phi +0.1033 V, share 0.331, surface Ec-EF 0.0680 eV
Bisection, no traps, W 0.2 V: bracket 0 to 0.200 V, 38 halvings, root 0.103487 V
Bisection, traps, W -0.2 V: g(0) 0.4005 V, far end -0.6005 V, 40 halvings, root -0.411742 V
Trap-free onset: phi 0.06440 V, W 0.10435 V, Helmholtz drop 0.03995 V
At that onset: v 2.5067, charge -0.7990 uC/cm2, field 0.0902 MV/cm
At that onset: surface Ec-EF 0.1069 eV
Trap case crossing: phi -0.49748 V, W -0.52955 V, filling 0.0644
Trap case crossing: phi -0.35956 V, W -0.03312 V, filling 0.9365
Trap case crossing: phi +0.06440 V, W +0.50490 V, filling 1.0000
Gap pinning range: W 0.4964 V, phi 0.1379 V; full-filling shift 0.4005 V
Half filling at phi -0.4287 V, C_sc there 1.327 uF/cm2
Trap threshold: 1.198e+13 /cm2; ignoring C_sc 1.283e+13 /cm2
Donors 1e+16 /cm3: onset phi +0.1869 V, surface n 1.443e+19 /cm3, flat-band C 0.74 uF/cm2
Donors 1e+17 /cm3: onset phi +0.1271 V, surface n 1.408e+19 /cm3, flat-band C 2.35 uF/cm2
Donors 1e+18 /cm3: onset phi +0.0644 V, surface n 1.226e+19 /cm3, flat-band C 7.43 uF/cm2
Donors 1e+19 /cm3: onset phi -0.0130 V, surface n 6.035e+18 /cm3, flat-band C 23.50 uF/cm2
Light-doping limit of surface n at onset 1.449e+19 /cm3
Poisson check: largest phi error 7.0e-12 V, largest share error 6.4e-06
Neglected, Fermi-Dirac: onset shift +0.22 mV
Neglected, quantum dead layer 0.341 nm: onset shift +8.05 mV
Neglected, diffuse layer at 1 mol/L, 228 uF/cm2: onset shift -4.88 mV
Anisotropy, eps_r 86: onset shift +4.32 mV
Anisotropy, eps_r 170: onset shift -15.65 mV
Mass 5 m0: change of Ec-EF at onset -26.7 meV
Mass 20 m0: change of Ec-EF at onset +26.7 meV
At 350 K: onset shift +16.59 mV
Peak C_ss: sharp level 77.9 uF/cm2, 0.1 eV Gaussian spread 29.1 uF/cm2
all good
```
